# Why vacuum divergence cancels in the (+/−) level of slab defects: a numerical check

```python
"""
Result under test: a slab defect of charge q (units of |e|) in a cell of area A
and period L, neutralised by a uniform background, has the energy
    E_q(L) = q^2 * beta * L + constant + O(1/L),  beta = e^2 / (24 eps0 A),
so the level (q/q') drifts as -(q + q') * beta * L: it diverges for (+/0) and
(0/-) and not for (+/-).  This holds while the charge stays bound to the slab.

Energies in eV, lengths in nm, potentials in V.  The energies come from a
self-consistent planar-averaged Hartree model: defect core, electrons sharing
one orbital, dielectric slab, and a fixed neutral surface double layer.
Levels are measured from the vacuum level of the neutral cell.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

COULOMB = sc.e / sc.epsilon_0 * 1e9                  # e/eps0 in V nm
KINETIC = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18    # hbar^2/2m in eV nm^2
AREA = 6.0            # nm^2
THICKNESS = 1.0       # nm
PERMITTIVITY = 3.0    # relative, out of plane
INNER_STEP = 2.0      # V, inner potential of the host slab
WELL_DEPTH = 3.0      # eV, short-range attraction of the defect
WELL_WIDTH = 0.15     # nm
CORE_WIDTH = 0.10     # nm
EDGE = 0.05           # nm, softness of the slab faces
STEP = 0.02           # nm, grid spacing
PERIODS = np.array([4.0, 6.0, 8.0, 10.0])
beta = COULOMB / (24 * AREA)


def slab_shape(z):
    return 0.5 * (np.tanh((z + THICKNESS / 2) / EDGE)
                  - np.tanh((z - THICKNESS / 2) / EDGE))


def solve_cell(period, electrons, core_charge=1, permittivity=PERMITTIVITY):
    """Self-consistent energy of the state whose orbital is in the slab."""
    n = 4 * int(round(period / STEP / 4))
    length = n * STEP
    z = (np.arange(n) - n // 4) * STEP     # grid ends lie away from mid-vacuum

    def wrap(x):
        return (x + length / 2) % length - length / 2

    zw = wrap(z)
    shape = slab_shape(zw)
    eps_half = 1 + (permittivity - 1) * slab_shape(wrap(z + STEP / 2))
    # double layer whose screened potential is INNER_STEP * shape
    flux = -eps_half * INNER_STEP * (np.roll(shape, -1) - shape) / STEP
    host = AREA / COULOMB * (flux - np.roll(flux, 1)) / STEP
    core = np.exp(-zw**2 / (2 * CORE_WIDTH**2))
    core *= core_charge / (core.sum() * STEP)

    def potential(charge):
        displacement = np.cumsum(charge - charge.mean()) * STEP
        displacement -= np.sum(displacement / eps_half) / np.sum(1 / eps_half)
        field = COULOMB / AREA * displacement / eps_half
        phi = np.concatenate(([0.0], -np.cumsum(field)[:-1] * STEP))
        return phi - phi.mean()

    well = -WELL_DEPTH * np.exp(-zw**2 / (2 * WELL_WIDTH**2))
    in_slab = np.abs(zw) < THICKNESS / 2 + 0.2
    orbital_energy, lowest_weight, one_body = np.nan, np.nan, 0.0
    density = np.zeros(n)
    if electrons:
        density = np.exp(-zw**2 / (2 * WELL_WIDTH**2))
        density /= density.sum() * STEP
        hop = KINETIC / STEP**2
        converged = False
        for _ in range(200):
            phi = potential(host + core - electrons * density)
            values, vectors = eigh_tridiagonal(
                2 * hop + well - phi, -hop * np.ones(n - 1),
                select='i', select_range=(0, 5))
            weights = np.sum(vectors[in_slab]**2, axis=0)
            k = int(np.argmax(weights))
            new = vectors[:, k]**2
            new /= new.sum() * STEP
            change = np.max(np.abs(new - density))
            if change < 1e-8:
                converged = True
                density = new
                break
            density = 0.4 * density + 0.6 * new
        assert converged, "self-consistency not reached"
        orbital_energy, lowest_weight = values[k], weights[0]
        one_body = orbital_energy + np.sum(density * phi) * STEP
    charge = host + core - electrons * density
    phi = potential(charge)
    energy = electrons * one_body + 0.5 * np.sum(charge * phi) * STEP
    return dict(energy=energy, mid=phi[n // 4 + n // 2], phi=phi, z=z,
                orbital=orbital_energy, lowest_weight=lowest_weight)


def expansion(values):
    """Coefficients of L, 1, 1/L, 1/L^2 through the four computed values."""
    matrix = np.array([[p, 1, 1 / p, 1 / p**2] for p in PERIODS])
    return np.linalg.solve(matrix, np.asarray(values))


def gaussian_cell(period, width):
    """Unit Gaussian charge in a 3D cell with background, vacuum only:
    total energy and its in-plane-varying part, by reciprocal-space sum."""
    cutoff = 6.0 / width
    side = np.sqrt(AREA)
    m = np.arange(-int(cutoff * side / 2 / np.pi) - 1,
                  int(cutoff * side / 2 / np.pi) + 2)
    k = np.arange(-int(cutoff * period / 2 / np.pi) - 1,
                  int(cutoff * period / 2 / np.pi) + 2)
    gx, gy, gz = np.meshgrid(2 * np.pi * m / side, 2 * np.pi * m / side,
                             2 * np.pi * k / period, indexing='ij')
    g2 = gx**2 + gy**2 + gz**2
    planar = (gx == 0) & (gy == 0)
    safe = np.where(g2 > 0, g2, 1.0)
    terms = np.where(g2 > 0, np.exp(-g2 * width**2) / safe, 0.0)
    terms *= COULOMB / (2 * AREA * period)
    return terms.sum(), terms[~planar].sum()


# Periodic kernel: Fourier series against the closed form
kernel_period = 5.0
modes = 2 * np.pi * np.arange(1, 200001) / kernel_period
for x in (0.0, 0.7, 2.5, 4.1):
    series = 2 / kernel_period * np.sum(np.cos(modes * x) / modes**2)
    closed = kernel_period / 12 - x / 2 + x**2 / (2 * kernel_period)
    assert abs(series - closed) < 1e-5     # truncation of the series

# Laterally localised charge: same slope as a charged sheet
width = 0.15
total6, lateral6 = gaussian_cell(6.0, width)
total10, lateral10 = gaussian_cell(10.0, width)
moment_term = COULOMB * width**2 / (2 * AREA)
predicted = beta * 4.0 + moment_term * (1 / 10 - 1 / 6)
assert abs(total10 - total6 - predicted) < 1e-5
assert abs(lateral10 - lateral6) < 1e-5
_, lateral_wide = gaussian_cell(10.0, 0.18)
radius_shift = 0.5 * abs(lateral10 - lateral_wide)

# Self-consistent slab defect in three charge states
runs = {q: [solve_cell(p, 1 - q) for p in PERIODS] for q in (1, 0, -1)}
energy = {q: np.array([r['energy'] for r in runs[q]]) for q in runs}
mid = {q: np.array([r['mid'] for r in runs[q]]) for q in runs}
level_p0 = energy[0] - energy[1] + mid[0]
level_0m = energy[-1] - energy[0] + mid[0]
raw_pm = (energy[-1] - energy[1]) / 2
level_pm = raw_pm + mid[0]
slope_e = {q: expansion(energy[q])[0] for q in runs}
fit_p0, fit_0m, fit_pm = map(expansion, (level_p0, level_0m, level_pm))
tol = 2e-3 * beta      # higher powers of 1/L left out of the expansion
for q in runs:
    assert abs(slope_e[q] - q**2 * beta) < tol
assert abs(fit_p0[0] + beta) < tol
assert abs(fit_0m[0] - beta) < tol
assert abs(fit_pm[0]) < tol
slope_u = expansion(level_0m - level_p0)[0]
assert abs(slope_u - 2 * beta) < 2 * tol

# Slab permittivity does not enter the slope
slope_eps = {}
for q in (1, -1):
    slope_eps[q] = expansion([solve_cell(p, 1 - q, permittivity=6.0)['energy']
                              for p in PERIODS])[0]
    assert abs(slope_eps[q] - beta) < tol

# Double donor: (2+/+) must drift three times as fast as (+/0)
donor = {n: [solve_cell(p, n, core_charge=2) for p in PERIODS]
         for n in (0, 1, 2)}
level_2p = [b['energy'] - a['energy'] + c['mid']
            for a, b, c in zip(donor[0], donor[1], donor[2])]
slope_2p = expansion(level_2p)[0]
assert abs(slope_2p + 3 * beta) < 3 * tol

# Reference left out: an odd 1/L drift, but no divergence
drift_raw = raw_pm[-1] - raw_pm[0]
drift_ref = level_pm[-1] - level_pm[0]
assert abs(drift_ref) < 0.05 * abs(drift_raw)
assert abs(expansion(raw_pm)[0]) < tol

# Vacuum level read in each charged cell: drift doubled, (+/-) still free of it
for q in (1, -1):
    assert abs(expansion(mid[q])[0] + q * beta) < tol
own_p0 = expansion(energy[0] - energy[1] + mid[1])[0]
own_0m = expansion(energy[-1] - energy[0] + mid[-1])[0]
own_pm = expansion((energy[-1] - energy[1] + mid[1] + mid[-1]) / 2)[0]
assert abs(own_p0 + 2 * beta) < 2 * tol
assert abs(own_0m - 2 * beta) < 2 * tol
assert abs(own_pm) < 2 * tol

# Artificial field in the vacuum beside the positive slab
cation = runs[1][-1]
i = int(np.argmin(np.abs(cation['z'] - 1.0)))
field_grid = -(cation['phi'][i + 1] - cation['phi'][i]) / STEP
z_half = cation['z'][i] + STEP / 2
field_formula = COULOMB / AREA * (0.5 - z_half / PERIODS[-1])
assert abs(field_grid - field_formula) < 1e-3 * field_formula
field_face = COULOMB / AREA * (0.5 - THICKNESS / 2 / PERIODS[-1])

# Period at which the lowest orbital of the negative cell is in the vacuum


def vacuum_drop(p):
    return COULOMB * (p - THICKNESS)**2 / (8 * AREA * p)


def zero_point(p):
    return 0.5 * np.sqrt(2 * KINETIC * COULOMB / (AREA * p))


anion = runs[-1][2]
binding = -anion['mid'] + vacuum_drop(PERIODS[2]) - anion['orbital']
spill_formula = brentq(lambda p: vacuum_drop(p) - zero_point(p) - binding,
                       2.0, 60.0)
spill_scan = None
for p in np.arange(8.0, 20.0, 0.16):
    if solve_cell(p, 2)['lowest_weight'] < 0.5:
        spill_scan = p
        break
assert spill_scan is not None
assert abs(spill_scan - spill_formula) < 0.03 * spill_formula + 0.16

print(f"cell area A = {AREA:.1f} nm^2, slab thickness d = {THICKNESS:.1f} nm")
print(f"relative permittivity of slab = {PERMITTIVITY:.1f}")
print(f"inner potential step = {INNER_STEP:.1f} V")
print(f"defect well: depth {WELL_DEPTH:.1f} eV, width {WELL_WIDTH:.2f} nm")
print(f"e/eps0 = {COULOMB:.4f} V nm")
print(f"beta = e^2/(24 eps0 A) = {beta:.5f} eV/nm")
print("L (nm); E(+), E(0), E(-) (eV); neutral mid-vacuum potential (V)")
for j, p in enumerate(PERIODS):
    print(f"  {p:4.1f}  {energy[1][j]:9.4f} {energy[0][j]:9.4f} "
          f"{energy[-1][j]:9.4f}  {mid[0][j]:8.4f}")
print("L (nm); levels (+/0), (0/-), (+/-) from vacuum (eV); U (eV)")
for j, p in enumerate(PERIODS):
    print(f"  {p:4.1f}  {level_p0[j]:8.4f} {level_0m[j]:8.4f} "
          f"{level_pm[j]:8.4f}  {level_0m[j] - level_p0[j]:8.4f}")
print(f"slope of E(+), E(0), E(-) = {slope_e[1]:.5f}, {slope_e[0]:.5f}, "
      f"{slope_e[-1]:.5f} eV/nm")
print(f"slope of (+/0) = {fit_p0[0]:.5f} eV/nm")
print(f"slope of (0/-) = {fit_0m[0]:.5f} eV/nm")
print(f"slope of (+/-) = {fit_pm[0]:.5f} eV/nm")
print(f"slope of U = {slope_u:.5f} eV/nm")
print(f"finite parts of (+/0), (0/-), (+/-) = {fit_p0[1]:.3f}, "
      f"{fit_0m[1]:.3f}, {fit_pm[1]:.3f} eV")
print(f"slopes of E(+), E(-) at permittivity 6 = {slope_eps[1]:.5f}, "
      f"{slope_eps[-1]:.5f} eV/nm")
print(f"slope of (2+/+), double donor = {slope_2p:.5f} eV/nm")
print(f"(+/-) change, L = 4 to 10 nm, no vacuum reference = {drift_raw:.4f} eV")
print(f"(+/-) change, L = 4 to 10 nm, with reference = {drift_ref:.5f} eV")
print(f"slopes with charged-cell vacuum levels: (+/0) {own_p0:.5f}, "
      f"(0/-) {own_0m:.5f}, (+/-) {own_pm:.5f} eV/nm")
print(f"3D Gaussian charge, width {width:.2f} nm: E(10 nm) - E(6 nm) = "
      f"{total10 - total6:.5f} eV, predicted {predicted:.5f} eV")
print(f"omitted in-plane energy, unscreened = {lateral10:.3f} eV")
print(f"in-plane part of (+/-) shift, radii 0.15 and 0.18 nm, unscreened = "
      f"{radius_shift:.3f} eV")
print(f"artificial field outside slab face, L = 10 nm = "
      f"{10 * field_face:.2f} MV/cm")
print(f"same field just inside the slab = "
      f"{10 * field_face / PERMITTIVITY:.2f} MV/cm")
print(f"thermal energy at 300 K = {sc.k * 300 / sc.e:.4f} eV")
print(f"depth of negative-state orbital below vacuum parabola extended to slab face = {binding:.3f} eV")
print(f"vacuum-well zero-point energy at spill = "
      f"{zero_point(spill_formula):.3f} eV")
print(f"spill period: estimate {spill_formula:.2f} nm, "
      f"orbital scan {spill_scan:.2f} nm")
print("tests ok")
```

It prints:

```
cell area A = 6.0 nm^2, slab thickness d = 1.0 nm
relative permittivity of slab = 3.0
inner potential step = 2.0 V
defect well: depth 3.0 eV, width 0.15 nm
e/eps0 = 18.0951 V nm
beta = e^2/(24 eps0 A) = 0.12566 eV/nm
L (nm); E(+), E(0), E(-) (eV); neutral mid-vacuum potential (V)
   4.0    19.2731   15.7799   12.8162   -0.5012
   6.0    19.6707   15.7799   12.8796   -0.3341
   8.0    19.9946   15.7799   13.0364   -0.2506
  10.0    20.2893   15.7799   13.2309   -0.2005
L (nm); levels (+/0), (0/-), (+/-) from vacuum (eV); U (eV)
   4.0   -3.9944  -3.4649  -3.7297    0.5294
   6.0   -4.2249  -3.2345  -3.7297    0.9904
   8.0   -4.4653  -2.9941  -3.7297    1.4712
  10.0   -4.7099  -2.7495  -3.7297    1.9603
slope of E(+), E(0), E(-) = 0.12566, -0.00000, 0.12566 eV/nm
slope of (+/0) = -0.12566 eV/nm
slope of (0/-) = 0.12566 eV/nm
slope of (+/-) = -0.00000 eV/nm
slope of U = 0.25132 eV/nm
finite parts of (+/0), (0/-), (+/-) = -3.425, -4.034, -3.730 eV
slopes of E(+), E(-) at permittivity 6 = 0.12566, 0.12566 eV/nm
slope of (2+/+), double donor = -0.37698 eV/nm
(+/-) change, L = 4 to 10 nm, no vacuum reference = -0.3008 eV
(+/-) change, L = 4 to 10 nm, with reference = -0.00005 eV
slopes with charged-cell vacuum levels: (+/0) -0.25132, (0/-) 0.25132, (+/-) -0.00000 eV/nm
3D Gaussian charge, width 0.15 nm: E(10 nm) - E(6 nm) = 0.50038 eV, predicted 0.50038 eV
omitted in-plane energy, unscreened = 1.689 eV
in-plane part of (+/-) shift, radii 0.15 and 0.18 nm, unscreened = 0.213 eV
artificial field outside slab face, L = 10 nm = 13.57 MV/cm
same field just inside the slab = 4.52 MV/cm
thermal energy at 300 K = 0.0259 eV
depth of negative-state orbital below vacuum parabola extended to slab face = 3.596 eV
vacuum-well zero-point energy at spill = 0.070 eV
spill period: estimate 11.64 nm, orbital scan 11.68 nm
tests ok
```
